# Absorptive Optical Bistability: State Equation, Threshold and Branch Stability: a numerical check

```python
# Absorptive optical bistability of N resonant two-level molecules in one cavity mode.
# Result under test: y = x*(1 + 2C/(1+x^2)); folds exist only for C > 4; a steady
# state is linearly stable for dy/dx > 0 and unstable for dy/dx < 0.
# Symbols: alpha = <a>, s = <sigma>, w = <sigma_z>; g coupling per molecule,
# kappa field-amplitude decay, g_par population decay, g_perp coherence decay,
# n_s = g_perp*g_par/(4 g^2), C = N g^2/(2 kappa g_perp),
# x = alpha/sqrt(n_s), y = drive/(kappa sqrt(n_s)). Rates are in 1/ns.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(7)


def mean_field_rhs(state, drive, g, kappa, g_perp, g_par, sizes):
    """Unscaled factorized equations; each group holds sizes[j] equal molecules."""
    alpha = state[0] + 1j * state[1]
    s = state[2::3] + 1j * state[3::3]
    w = state[4::3]
    d_alpha = -kappa * alpha + drive - 1j * g * np.dot(sizes, s)
    d_s = -g_perp * s + 1j * g * alpha * w
    d_w = -g_par * (w + 1) - 4 * g * np.imag(np.conj(alpha) * s)
    out = np.empty(len(state))
    out[0], out[1] = d_alpha.real, d_alpha.imag
    out[2::3], out[3::3], out[4::3] = d_s.real, d_s.imag, d_w
    return out


def state_equation(x, C):
    return x * (1 + 2 * C / (1 + x**2))


def slope(x, C):
    return 1 + 2 * C * (1 - x**2) / (1 + x**2)**2


def steady_vector(x, n_s, g, g_perp, groups):
    alpha = np.sqrt(n_s) * x
    w = -1 / (1 + x**2)
    return np.array([alpha, 0.0] + [0.0, g * alpha * w / g_perp, w] * groups)


def jacobian(state, args):
    # Central differences have no truncation error for these quadratic equations.
    h = 1e-2
    columns = []
    for k in range(len(state)):
        step = np.zeros(len(state))
        step[k] = h
        columns.append((mean_field_rhs(state + step, *args)
                        - mean_field_rhs(state - step, *args)) / (2 * h))
    return np.array(columns).T


# --- Mean-field equations against the quantum master equation (product state) ---
def embed(field_op, op1, op2):
    return np.kron(np.kron(field_op, op1), op2)


def random_density(dim):
    m = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
    m = m @ m.conj().T
    return m / np.trace(m)


def dissipator(L, r):
    LdL = L.conj().T @ L
    return L @ r @ L.conj().T - 0.5 * (LdL @ r + r @ LdL)


n_fock = 6
one_f, one_m = np.eye(n_fock), np.eye(2)
lower = np.array([[0.0, 0.0], [1.0, 0.0]])
sigma_z = np.diag([1.0, -1.0])
a = embed(np.diag(np.sqrt(np.arange(1, n_fock)), 1), one_m, one_m)
sig = [embed(one_f, lower, one_m), embed(one_f, one_m, lower)]
sz = [embed(one_f, sigma_z, one_m), embed(one_f, one_m, sigma_z)]
tg, tk, tpar, tphi, tdrive = 0.7, 1.3, 0.4, 0.9, 0.6
H = 1j * tdrive * (a.T - a) + sum(tg * (a.T @ q + a @ q.T) for q in sig)
rho_f = np.zeros((n_fock, n_fock), complex)
rho_f[:4, :4] = random_density(4)  # leaves room below the Fock cutoff
rho = embed(rho_f, random_density(2), random_density(2))
rho_dot = -1j * (H @ rho - rho @ H) + 2 * tk * dissipator(a, rho)
for q, z in zip(sig, sz):
    rho_dot = rho_dot + tpar * dissipator(q, rho) + 0.5 * tphi * dissipator(z, rho)


def moments(r):
    values = [np.trace(a @ r).real, np.trace(a @ r).imag]
    for q, z in zip(sig, sz):
        values += [np.trace(q @ r).real, np.trace(q @ r).imag, np.trace(z @ r).real]
    return np.array(values)


master_error = np.max(np.abs(moments(rho_dot) - mean_field_rhs(
    moments(rho), tdrive, tg, tk, tpar / 2 + tphi, tpar, np.ones(2))))
assert master_error < 1e-11

# --- Symbolic stability conditions from the scaled amplitude equations ---
X, P, D, Y, CC, K, GP, GL, lam = sp.symbols("X P D Y C K GP GL lam", positive=True)
flow = sp.Matrix([K * (Y - X - 2 * CC * P), GP * (X * D - P), GL * (1 - D - X * P)])
J = flow.jacobian([X, P, D]).subs({P: X / (1 + X**2), D: 1 / (1 + X**2)})
char = sp.expand((lam * sp.eye(3) - J).det())
c2, c1, c0 = [char.coeff(lam, k) for k in (2, 1, 0)]
y_symbolic = X + 2 * CC * X / (1 + X**2)
assert sp.simplify(c0 - K * GP * GL * (1 + X**2) * sp.diff(y_symbolic, X)) == 0
hurwitz = sp.Poly(sp.cancel(sp.together((c2 * c1 - c0) * (1 + X**2))),
                  X, CC, K, GP, GL)
assert all(c > 0 for c in hurwitz.coeffs())

# --- Full spectrum with individual molecules, over random parameters ---
n_stable = n_unstable = 0
for trial in range(300):
    C = rng.uniform(1, 30)
    x = rng.uniform(0.1, 8)
    kap, gl = 10**rng.uniform(-1, 1, 2)
    gp = gl / 2 + 10**rng.uniform(-1, 1)
    sizes = np.ones(3)
    g = np.sqrt(2 * C * kap * gp / 3)
    ns = gp * gl / (4 * g**2)
    args = (kap * np.sqrt(ns) * state_equation(x, C), g, kap, gp, gl, sizes)
    vec = steady_vector(x, ns, g, gp, 3)
    assert np.max(np.abs(mean_field_rhs(vec, *args))) < 1e-10
    jac = jacobian(vec, args)
    z = 0.7 + 0.4j
    b = 1 + 2 * C / (1 + x**2)
    amplitude = (z**3 + (kap + gp + gl) * z**2
                 + (kap * gp * b + kap * gl + gp * gl * (1 + x**2)) * z
                 + kap * gp * gl * (1 + x**2) * slope(x, C))
    phase = z**2 + (kap + gp) * z + kap * gp * b
    dark = (z + gp) * (z**2 + (gp + gl) * z + gp * gl * (1 + x**2))
    predicted = amplitude * phase * dark**2
    direct = np.linalg.det(z * np.eye(len(vec)) - jac)
    assert abs(direct / predicted - 1) < 1e-7
    if abs(slope(x, C)) > 1e-3:
        growth = np.max(np.linalg.eigvals(jac).real)
        assert (growth < 0) == (slope(x, C) > 0)
        n_stable += growth < 0
        n_unstable += growth > 0
assert n_stable > 20 and n_unstable > 20

# --- Threshold in C from finite differences of the state equation ---
x_grid = np.arange(0, 10, 1e-3)


def least_slope(C):
    return np.min(np.diff(state_equation(x_grid, C)) / 1e-3)


C_threshold = brentq(least_slope, 1, 10)
assert abs(C_threshold - 4) < 1e-4
assert abs(least_slope(10) - (1 - 10 / 4)) < 1e-5

# --- Worked example ---
N, g, kappa, g_perp, g_par = 100000, 0.02, 2.0, 1.0, 0.2
photon_eV = 2.0
C = N * g**2 / (2 * kappa * g_perp)
n_s = g_perp * g_par / (4 * g**2)
N_critical = 4 * 2 * kappa * g_perp / g**2
root = np.sqrt(C * (C - 4))
x_up, x_down = np.sqrt(C - 1 - root), np.sqrt(C - 1 + root)
y_up, y_down = state_equation(x_up, C), state_equation(x_down, C)
peak = minimize_scalar(lambda q: -state_equation(q, C), bounds=(0.1, 2.5),
                       method="bounded", options={"xatol": 1e-9})
dip = minimize_scalar(lambda q: state_equation(q, C), bounds=(2.5, 9),
                      method="bounded", options={"xatol": 1e-9})
assert abs(peak.x - x_up) < 1e-5 and abs(-peak.fun - y_up) < 1e-9
assert abs(dip.x - x_down) < 1e-5 and abs(dip.fun - y_down) < 1e-9


def steady_fields(y):
    r = np.roots([1, -y, 1 + 2 * C, -y])
    return np.sort(r[np.abs(r.imag) < 1e-8].real)


for y_test in np.linspace(1, 18, 200):
    expected = 3 if y_down < y_test < y_up else 1
    assert len(steady_fields(y_test)) == expected


def arguments(y, sizes=(N,)):
    return (kappa * np.sqrt(n_s) * y, g, kappa, g_perp, g_par, np.array(sizes))


def evolve(start, y, duration):
    sol = solve_ivp(lambda t, v: mean_field_rhs(v, *arguments(y)), (0, duration),
                    start, method="LSODA", rtol=1e-10, atol=1e-11)
    assert sol.success
    return sol.y[:, -1]


def field(vec):
    return vec[0] / np.sqrt(n_s)


def power_uW(y):
    flux = kappa * 1e9 * n_s * y**2
    return flux * photon_eV * constants.e * 1e6


print(f"molecules N = {N}, coupling g = {g} 1/ns")
print(f"kappa = {kappa}, gamma_perp = {g_perp}, gamma_par = {g_par} 1/ns")
print(f"pure dephasing rate = {g_perp - g_par / 2:.3f} 1/ns")
print(f"collective coupling g*sqrt(N) = {g * np.sqrt(N):.4f} 1/ns")
print(f"cooperativity C = {C:.4f} (dimensionless)")
print(f"saturation photon number n_s = {n_s:.3f}")
print(f"molecule number at C = 4: {N_critical:.0f}")
print(f"numerical threshold C = {C_threshold:.5f}")
print(f"critical point at C = 4: x = {np.sqrt(3):.5f}, "
      f"y = {state_equation(np.sqrt(3), 4):.5f}")
print(f"photon energy = {photon_eV} eV")
print(f"up-switch fold: x = {x_up:.5f}, y = {y_up:.5f}")
print(f"up-switch incident power = {power_uW(y_up):.4f} microwatt")
print(f"down-switch fold: x = {x_down:.5f}, y = {y_down:.5f}")
print(f"down-switch incident power = {power_uW(y_down):.4f} microwatt")
print(f"random spectra: {n_stable} stable, {n_unstable} unstable")

y0 = 10.0
states = steady_fields(y0)
print(f"chosen drive y = {y0}, incident power = {power_uW(y0):.4f} microwatt")
for name, x in zip(("lower", "middle", "upper"), states):
    vec = steady_vector(x, n_s, g, g_perp, 1)
    eig = np.linalg.eigvals(jacobian(vec, arguments(y0)))
    vec2 = steady_vector(x, n_s, g, g_perp, 2)
    eig2 = np.linalg.eigvals(jacobian(vec2, arguments(y0, (N / 2, N / 2))))
    excited = (1 + vec[4]) / 2
    transmission, reflection = (x / y0)**2, (1 - x / y0)**2
    incident = kappa * n_s * y0**2
    absorbed = N * g_par * excited
    assert abs(transmission + reflection + absorbed / incident - 1) < 1e-10
    print(f"{name}: x = {x:.6f}, dy/dx = {slope(x, C):.5f}")
    print(f"  photons = {n_s * x**2:.3f}, excited fraction = {excited:.5f}")
    print(f"  transmission = {transmission:.5f}, reflection = {reflection:.5f}, "
          f"absorption = {absorbed / incident:.5f}")
    print(f"  largest Re(lambda), collective = {max(eig.real):.5f} 1/ns")
    print(f"  largest Re(lambda), with dark modes = {max(eig2.real):.5f} 1/ns")

# Departure from the middle state along its growing direction.
middle = steady_vector(states[1], n_s, g, g_perp, 1)
values, vectors = np.linalg.eig(jacobian(middle, arguments(y0)))
index = np.argmax(values.real)
direction = vectors[:, index].real
direction = direction * np.sign(direction[0])
epsilon, short_time = 1e-3, 5.0
moved = evolve(middle + epsilon * direction, y0, short_time) - middle
measured = np.log(np.linalg.norm(moved) / epsilon) / short_time
assert abs(measured - values[index].real) < 1e-3
end_high = field(evolve(middle + epsilon * direction, y0, 1000))
end_low = field(evolve(middle - epsilon * direction, y0, 1000))
assert abs(end_high - states[2]) < 1e-6 and abs(end_low - states[0]) < 1e-6
print(f"growth rate measured from trajectory = {measured:.5f} 1/ns")
print(f"middle state pushed up ends at x = {end_high:.6f}")
print(f"middle state pushed down ends at x = {end_low:.6f}")

# Small drive steps on either side of each fold.
start = steady_vector(steady_fields(0.98 * y_up)[0], n_s, g, g_perp, 1)
held = evolve(start, 0.99 * y_up, 2000)
jumped = evolve(held, 1.01 * y_up, 2000)
assert abs(field(held) - steady_fields(0.99 * y_up)[0]) < 1e-6
assert abs(field(jumped) - steady_fields(1.01 * y_up)[0]) < 1e-6
print(f"raising drive: x = {field(held):.5f} at 0.99 y_up, "
      f"{field(jumped):.5f} at 1.01 y_up")
start = steady_vector(steady_fields(1.02 * y_down)[-1], n_s, g, g_perp, 1)
held = evolve(start, 1.01 * y_down, 2000)
jumped = evolve(held, 0.99 * y_down, 2000)
assert abs(field(held) - steady_fields(1.01 * y_down)[-1]) < 1e-6
assert abs(field(jumped) - steady_fields(0.99 * y_down)[0]) < 1e-6
print(f"lowering drive: x = {field(held):.5f} at 1.01 y_down, "
      f"{field(jumped):.5f} at 0.99 y_down")

print("checks complete")
```

Running it gives:

```
molecules N = 100000, coupling g = 0.02 1/ns
kappa = 2.0, gamma_perp = 1.0, gamma_par = 0.2 1/ns
pure dephasing rate = 0.900 1/ns
collective coupling g*sqrt(N) = 6.3246 1/ns
cooperativity C = 10.0000 (dimensionless)
saturation photon number n_s = 125.000
molecule number at C = 4: 40000
numerical threshold C = 4.00000
critical point at C = 4: x = 1.73205, y = 5.19615
photon energy = 2.0 eV
up-switch fold: x = 1.11984, y = 11.05613
up-switch incident power = 9.7923 microwatt
down-switch fold: x = 4.09218, y = 8.70414
down-switch incident power = 6.0692 microwatt
random spectra: 161 stable, 139 unstable
chosen drive y = 10.0, incident power = 8.0109 microwatt
lower: x = 0.683375, dy/dx = 5.95330
  photons = 58.375, excited fraction = 0.15917
  transmission = 0.00467, reflection = 0.86799, absorption = 0.12734
  largest Re(lambda), collective = -0.11804 1/ns
  largest Re(lambda), with dark modes = -0.11804 1/ns
middle: x = 2.000000, dy/dx = -1.40000
  photons = 500.000, excited fraction = 0.40000
  transmission = 0.04000, reflection = 0.64000, absorption = 0.32000
  largest Re(lambda), collective = 0.22974 1/ns
  largest Re(lambda), with dark modes = 0.22974 1/ns
upper: x = 7.316625, dy/dx = 0.64670
  photons = 6691.625, excited fraction = 0.49083
  transmission = 0.53533, reflection = 0.07201, absorption = 0.39266
  largest Re(lambda), collective = -0.99352 1/ns
  largest Re(lambda), with dark modes = -0.60000 1/ns
growth rate measured from trajectory = 0.22977 1/ns
middle state pushed up ends at x = 7.316625
middle state pushed down ends at x = 0.683375
raising drive: x = 0.95578 at 0.99 y_up, 8.96264 at 1.01 y_up
lowering drive: x = 4.79085 at 1.01 y_down, 0.51121 at 0.99 y_down
checks complete
```
